# Oxide depth added per decade of tunnelling time: test program

```python
"""Oxide depth added per decade of tunnelling time.

Result under test: tau(x) = tau0*exp(2*kappa*x), hence
    depth per decade = ln(10)/(2*kappa),  kappa = sqrt(2*m*phi)/hbar
phi : oxide conduction-band edge minus electron energy (eV)
m   : tunnelling mass in the oxide (units of the free electron mass)
x   : trap depth from the channel interface (nm)
Energies are in eV, lengths in nm, fields in V/nm (1 MV/cm = 0.1 V/nm).
Material parameters are rough typical values.
"""
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

mp.mp.dps = 40
LN10 = np.log(10.0)
H0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
HBAR_EVS = const.hbar / const.e


def decay_constant(phi, mass):
    return np.sqrt(mass * phi / H0)


def depth_per_decade(phi, mass):
    return LN10 / (2 * decay_constant(phi, mass))


def well_depth(phi, mass, width):
    """Depth of a square well whose lowest level lies phi below its rim."""
    kap = decay_constant(phi, mass)
    k = brentq(lambda q: q * np.sin(q * width / 2)
               - kap * np.cos(q * width / 2), 1e-9, np.pi / width)
    return phi + H0 * k**2 / mass


def resonance_time(depth, phi, mass, width=0.4, kinetic=0.5):
    """Lifetime (s) of a well level that leaks into a half-space channel.

    Found from the complex energy at which only an outgoing wave exists.
    """
    c = mp.mpf(mass / H0)
    u = mp.mpf(well_depth(phi, mass, width))
    floor = mp.mpf(phi + kinetic)
    d, w = mp.mpf(depth), mp.mpf(width)

    def mismatch(energy):
        kap = mp.sqrt(-c * energy)
        p = mp.sqrt(c * (energy + floor))
        k = mp.sqrt(c * (energy + u))
        r = (kap + 1j * p) / (kap - 1j * p) * mp.exp(-2 * kap * d)
        slope = kap * (1 - r) / (1 + r)
        return ((slope + kap) * mp.cos(k * w)
                - (k - kap * slope / k) * mp.sin(k * w))

    start = mp.mpc(-phi)
    root = mp.findroot(mismatch, (start, start + mp.mpf('1e-6')),
                       solver='secant', maxsteps=60)
    assert abs(root.real + phi) < 0.05 and root.imag < 0
    return float(HBAR_EVS / (-2 * root.imag))


def two_well_levels(n_barrier, phi, mass, dx=0.005, n_well=130, n_out=500):
    """Two lowest levels of equal wells separated by n_barrier grid cells."""
    u = well_depth(phi, mass, n_well * dx)
    v = np.concatenate([np.zeros(n_out), -u * np.ones(n_well),
                        np.zeros(n_barrier), -u * np.ones(n_well),
                        np.zeros(n_out)])
    t = H0 / mass / dx**2
    return eigh_tridiagonal(v + 2 * t, -t * np.ones(len(v) - 1),
                            eigvals_only=True, select='i',
                            select_range=(0, 1))


def tilted_exact(x, phi, mass, field):
    """Depth around x over which the exact |psi|^2 falls tenfold.

    field > 0: the barrier falls with depth; field < 0: it rises.
    """
    scale = (mass * abs(field) / H0)**(1 / 3)

    def log_density(z):
        arg = scale * (phi - field * z) / abs(field)
        ai, _, bi, _ = airy(arg)
        return 2 * np.log10(bi if field > 0 else ai)

    return brentq(lambda s: log_density(x - s / 2)
                  - log_density(x + s / 2) - 1, 0.01, 1.0)


def tilted_formula(x, phi, mass, field):
    return depth_per_decade(phi, mass) / np.sqrt(1 - field * x / phi)


def crossing_energy(relax, offset):
    """Activation energy from the crossing of two equal parabolas."""
    q = brentq(lambda s: relax * s**2 - relax * (s - 1)**2 - offset, -5, 5)
    return relax * q**2


# ---- example: monolayer MoS2 on SiO2, with HfO2 as contrast ----
phi, mass = 3.2, 0.4
phi_hf, mass_hf = 2.0, 0.2
temperature, field, depth = 300.0, 0.1, 2.0
kT = const.k * temperature / const.e
kappa = decay_constant(phi, mass)
delta = depth_per_decade(phi, mass)
delta_hf = depth_per_decade(phi_hf, mass_hf)

# lifetime of a leaking trap level against the exponential law
exact = {}
for name, ph, ms in (("SiO2", phi, mass), ("HfO2", phi_hf, mass_hf)):
    t2, t3 = resonance_time(2.0, ph, ms), resonance_time(3.0, ph, ms)
    exact[name] = 1.0 / np.log10(t3 / t2)
    assert abs(exact[name] / depth_per_decade(ph, ms) - 1) < 1e-4
    if name == "SiO2":
        tau_2nm, tau_3nm = t2, t3
tau0 = tau_2nm * np.exp(-2 * kappa * 2.0)

# matrix element between a bound layer state and a trap state
lev_a = two_well_levels(200, phi, mass)
lev_b = two_well_levels(300, phi, mass)
m_a, m_b = (lev_a[1] - lev_a[0]) / 2, (lev_b[1] - lev_b[0]) / 2
kappa_grid = decay_constant(-lev_b.mean(), mass)
split_slope = np.log(m_a / m_b) / 0.5
assert abs(split_slope / kappa_grid - 1) < 2e-3   # grid and overlap error

# tilted barrier; the allowance is the slowly varying WKB amplitude
tilt = {}
for f in (0.1, -0.1, 0.5, -0.5):
    ex = tilted_exact(depth, phi, mass, f)
    fo = tilted_formula(depth, phi, mass, f)
    tilt[f] = (ex, fo)
    assert abs(ex / fo - 1) < (0.003 if abs(f) < 0.2 else 0.02)
    assert (ex > delta) == (f > 0)

# two-band dispersion: imaginary wave number put into a 2x2 Hamiltonian
gap = 9.0
kappa_two = kappa * np.sqrt(1 - phi / gap)
coupling = np.sqrt(H0 / mass * gap)
ham = np.array([[gap / 2, 1j * coupling * kappa_two],
                [1j * coupling * kappa_two, -gap / 2]])
assert np.min(abs(np.linalg.eigvals(ham) - (gap / 2 - phi))) < 1e-9
delta_two = LN10 / (2 * kappa_two)

# in-plane momentum adds in quadrature to the decay constant
X, Z = sp.symbols('X Z', real=True)
K, Q0 = sp.symbols('K Q0', positive=True)
wave = sp.exp(sp.I * K * X - sp.sqrt(Q0**2 + K**2) * Z)
residual = sp.diff(wave, X, 2) + sp.diff(wave, Z, 2) - Q0**2 * wave
assert sp.simplify(residual / wave) == 0
lattice = 0.316
k_valley = 4 * np.pi / (3 * lattice)
delta_valley = LN10 / (2 * np.sqrt(kappa**2 + k_valley**2))

# image energy 1 nm from a perfect metal, from the work done by the force
eps_opt = 2.1
coul = const.e / (4 * np.pi * const.epsilon_0 * eps_opt) * 1e9   # eV nm
image = quad(lambda z: coul / (2 * z)**2, 1.0, np.inf)[0]
assert abs(image - coul / 4) < 1e-8
delta_image = depth_per_decade(phi - image, mass)

# thermal and Fermi energy of the channel electrons (two valleys, two spins)
mass_channel, valleys, eps_static = 0.5, 2, 3.9
density = eps_static * const.epsilon_0 * field * 1e9 / const.e * 1e-18
fermi = density * 2 * np.pi * H0 / (mass_channel * valleys)
delta_warm = depth_per_decade(phi - kT - fermi, mass)

# lattice relaxation: activation energy and its drift with depth in a field
relax = 2.0
for off in (-0.3, 0.0, 0.2):
    assert abs(crossing_energy(relax, off)
               - (relax + off)**2 / (4 * relax)) < 1e-9
act = crossing_energy(relax, 0.0)
act_decades = act / (kT * LN10)
# trap level falls by field*x; emission starts from the trap minimum;
# both drifts are slopes at alignment
capture_drift = (crossing_energy(relax, -field)
                 - crossing_energy(relax, field)) / 2
emission_drift = capture_drift + field
delta_capture = 1 / (1 / delta + capture_drift / (kT * LN10))
delta_emission = 1 / (1 / delta + emission_drift / (kT * LN10))
assert delta_emission < delta < delta_capture

reach_elastic = delta * np.log10(1.0 / tau0)
reach_activated = reach_elastic - delta * act_decades
window = np.log10(1e3 / 1e-6)
low = depth_per_decade(3.5, 0.5)
high = depth_per_decade(2.9, 0.3)


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Depth per decade at 1 eV and 1 m0", depth_per_decade(1, 1), "nm")
show("SiO2 barrier (rough)", phi, "eV", ".1f")
show("SiO2 tunnelling mass (rough)", mass, "m0", ".1f")
show("SiO2 decay constant kappa", kappa, "1/nm", ".3f")
show("SiO2 depth per decade, formula", delta, "nm")
show("SiO2 depth per decade, resonance", exact["SiO2"], "nm")
show("SiO2 decades per nm", 1 / delta, "", ".2f")
show("Decades from 1 us to 1000 s", window, "", ".0f")
show("SiO2 depth window for these", window * delta, "nm", ".2f")
show("Lowest, barrier 3.5 eV mass 0.5 m0", low, "nm", ".3f")
show("Highest, barrier 2.9 eV mass 0.3 m0", high, "nm", ".3f")
show("HfO2 barrier (rough)", phi_hf, "eV", ".1f")
show("HfO2 tunnelling mass (rough)", mass_hf, "m0", ".1f")
show("HfO2 depth per decade, formula", delta_hf, "nm")
show("HfO2 depth per decade, resonance", exact["HfO2"], "nm")
show("Two wells: matrix element at 1.0 nm", m_a * 1e3, "meV", ".4f")
show("Two wells: matrix element at 1.5 nm", m_b * 1e3, "meV", ".4f")
show("Two wells: decay of matrix element", split_slope, "1/nm", ".3f")
show("Two wells: kappa at their level", kappa_grid, "1/nm", ".3f")
show("Model trap: elastic time at 2 nm", tau_2nm, "s", ".2e")
show("Model trap: elastic time at 3 nm", tau_3nm, "s", ".2e")
show("Model trap: prefactor tau0", tau0, "s", ".2e")
show("Depth reached in 1 s, elastic", reach_elastic, "nm", ".2f")
for f, (ex, fo) in tilt.items():
    print(f"Tilt {10 * f:+.0f} MV/cm at 2 nm, depth per decade of |psi| squared: "
          f"Airy {ex:.4f} nm, formula {fo:.4f} nm")
show("Temperature", temperature, "K", ".0f")
show("Relaxation energy (rough)", relax, "eV", ".1f")
show("Activation energy at alignment", act, "eV", ".2f")
show("Activation delay, Boltzmann factor only", act_decades, "decades", ".2f")
show("Activation depth shift, Boltzmann factor only", delta * act_decades, "nm", ".2f")
show("Depth reached in 1 s, Boltzmann factor only", reach_activated, "nm", ".2f")
show("Capture activation drift, +1 MV/cm", capture_drift, "eV/nm", ".3f")
show("Emission activation drift, +1 MV/cm", emission_drift, "eV/nm", ".3f")
show("Depth per decade, capture drift at alignment only", delta_capture, "nm", ".3f")
show("Depth per decade, emission drift at alignment only", delta_emission, "nm", ".3f")
show("SiO2 band gap (rough)", gap, "eV", ".1f")
show("Depth per decade, two-band", delta_two, "nm", ".3f")
show("Optical permittivity (rough)", eps_opt, "", ".1f")
show("Image lowering at 1 nm, metal bound", image, "eV", ".3f")
show("Depth per decade with that lowering", delta_image, "nm")
show("Thermal energy", kT * 1e3, "meV", ".1f")
show("Channel density at 1 MV/cm", density * 1e14, "1/cm2", ".2e")
show("Zero-temperature Fermi energy (mass 0.5 m0, 2 valleys)", fermi * 1e3, "meV", ".1f")
show("Depth per decade, both energies added", delta_warm, "nm")
show("MoS2 lattice constant (rough)", lattice, "nm", ".3f")
show("K-valley wave number", k_valley, "1/nm", ".2f")
show("Depth per decade, K conserved (formal value, not a bound)", delta_valley, "nm", ".3f")
print("finished without a failed check")
```

It prints:

```
Depth per decade at 1 eV and 1 m0: 0.2247 nm
SiO2 barrier (rough): 3.2 eV
SiO2 tunnelling mass (rough): 0.4 m0
SiO2 decay constant kappa: 5.796 1/nm
SiO2 depth per decade, formula: 0.1986 nm
SiO2 depth per decade, resonance: 0.1986 nm
SiO2 decades per nm: 5.03
Decades from 1 us to 1000 s: 9
SiO2 depth window for these: 1.79 nm
Lowest, barrier 3.5 eV mass 0.5 m0: 0.170 nm
Highest, barrier 2.9 eV mass 0.3 m0: 0.241 nm
HfO2 barrier (rough): 2.0 eV
HfO2 tunnelling mass (rough): 0.2 m0
HfO2 depth per decade, formula: 0.3553 nm
HfO2 depth per decade, resonance: 0.3553 nm
Two wells: matrix element at 1.0 nm: 1.6192 meV
Two wells: matrix element at 1.5 nm: 0.0893 meV
Two wells: decay of matrix element: 5.796 1/nm
Two wells: kappa at their level: 5.796 1/nm
Model trap: elastic time at 2 nm: 5.01e-06 s
Model trap: elastic time at 3 nm: 5.43e-01 s
Model trap: prefactor tau0: 4.28e-16 s
Depth reached in 1 s, elastic: 3.05 nm
Tilt +1 MV/cm at 2 nm, depth per decade of |psi| squared: Airy 0.2054 nm, formula 0.2051 nm
Tilt -1 MV/cm at 2 nm, depth per decade of |psi| squared: Airy 0.1925 nm, formula 0.1927 nm
Tilt +5 MV/cm at 2 nm, depth per decade of |psi| squared: Airy 0.2425 nm, formula 0.2396 nm
Tilt -5 MV/cm at 2 nm, depth per decade of |psi| squared: Airy 0.1726 nm, formula 0.1734 nm
Temperature: 300 K
Relaxation energy (rough): 2.0 eV
Activation energy at alignment: 0.50 eV
Activation delay, Boltzmann factor only: 8.40 decades
Activation depth shift, Boltzmann factor only: 1.67 nm
Depth reached in 1 s, Boltzmann factor only: 1.38 nm
Capture activation drift, +1 MV/cm: -0.050 eV/nm
Emission activation drift, +1 MV/cm: 0.050 eV/nm
Depth per decade, capture drift at alignment only: 0.238 nm
Depth per decade, emission drift at alignment only: 0.170 nm
SiO2 band gap (rough): 9.0 eV
Depth per decade, two-band: 0.247 nm
Optical permittivity (rough): 2.1
Image lowering at 1 nm, metal bound: 0.171 eV
Depth per decade with that lowering: 0.2042 nm
Thermal energy: 25.9 meV
Channel density at 1 MV/cm: 2.16e+12 1/cm2
Zero-temperature Fermi energy (mass 0.5 m0, 2 valleys): 5.2 meV
Depth per decade, both energies added: 0.1996 nm
MoS2 lattice constant (rough): 0.316 nm
K-valley wave number: 13.26 1/nm
Depth per decade, K conserved (formal value, not a bound): 0.080 nm
finished without a failed check
```
